# Why Quadratic Charge Models Leave Separated Na and Cl Charged: test program

```python
"""
Separated Na and Cl: quadratic charge model against exact E(N).

Result under test: a parabola through the cation, neutral and anion energies
gives q* = (chi_Cl - chi_Na)/(eta_Na + eta_Cl), while the exact ensemble energy
is piecewise linear and has its minimum at q = 0 when I_Na > A_Cl and
I_Cl > A_Na.
q   : mean number of electrons moved from Na to Cl
I, A: ionization energy and electron affinity (eV)
chi = (I + A)/2, eta = I - A; an atom of charge Q has parabola
chi*Q + eta*Q**2/2 relative to the neutral atom.
Distances are in angstrom; e2 is the Gaussian e squared in eV angstrom.
The printed digits of I and A exceed their accuracy: triples and a larger basis
raise both Cl values by almost two tenths of an eV and the Na values by much
less. The quadratic charge hardly moves, but I_Na - A_Cl shrinks and the
crossing distance grows to beyond nine angstrom, so the table row at nine
angstrom, neutral at the level used here, then becomes ionic.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, linprog, minimize_scalar
from pyscf import cc, gto, scf

hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
e2 = constants.e / (4 * np.pi * constants.epsilon_0) * 1e10


# ---------- atomic energies from electronic-structure calculations ----------
def diffuse_basis(symbol):
    shells = list(gto.basis.load("def2-tzvpp", symbol))
    extra = []
    for l in (0, 1, 2):
        exponents = [row[0] for shell in shells if shell[0] == l
                     for row in shell[1:]]
        if exponents:
            extra.append([l, [min(exponents) / 3, 1.0]])
    return shells + extra


def atom_energies(symbol, charge, spin, frozen):
    """Return UHF and UCCSD total energies in eV.

    The frozen core is the K shell for Na and the K and L shells for Cl.
    The anions start from a spin-symmetric guess; for Na- the resulting
    mean-field solution is spin-restricted and not the lowest UHF one.
    """
    mol = gto.M(atom=f"{symbol} 0 0 0", charge=charge, spin=spin,
                basis={symbol: diffuse_basis(symbol)}, verbose=0)
    mean_field = scf.UHF(mol)
    mean_field.chkfile = None
    mean_field.conv_tol = 1e-10
    mean_field.max_cycle = 150
    mean_field.kernel()
    if not mean_field.converged:
        mean_field = mean_field.newton()
        mean_field.kernel()
    assert mean_field.converged
    coupled = cc.UCCSD(mean_field, frozen=frozen)
    coupled.conv_tol = 1e-7
    coupled.max_cycle = 100
    coupled.kernel()
    assert coupled.converged
    return np.array([mean_field.e_tot, coupled.e_tot]) * hartree_ev


def ionization_and_affinity(symbol, cation_spin, frozen):
    cation = atom_energies(symbol, 1, cation_spin, frozen)
    neutral = atom_energies(symbol, 0, 1, frozen)
    anion = atom_energies(symbol, -1, 0, frozen)
    return cation - neutral, neutral - anion


I_na_levels, A_na_levels = ionization_and_affinity("Na", 0, 1)
I_cl_levels, A_cl_levels = ionization_and_affinity("Cl", 2, 5)
for level in (0, 1):
    assert I_na_levels[level] > A_cl_levels[level]
    assert I_cl_levels[level] > A_na_levels[level]
    assert I_na_levels[level] > A_na_levels[level]
    assert I_cl_levels[level] > A_cl_levels[level]


def quadratic_charge(I_d, A_d, I_a, A_a):
    delta_chi = (I_a + A_a - I_d - A_d) / 2
    return delta_chi / (I_d - A_d + I_a - A_a)


I_na, A_na = I_na_levels[1], A_na_levels[1]
I_cl, A_cl = I_cl_levels[1], A_cl_levels[1]
chi_na, eta_na = (I_na + A_na) / 2, I_na - A_na
chi_cl, eta_cl = (I_cl + A_cl) / 2, I_cl - A_cl
delta_chi, eta_sum = chi_cl - chi_na, eta_na + eta_cl
q_star = quadratic_charge(I_na, A_na, I_cl, A_cl)
q_star_hf = quadratic_charge(I_na_levels[0], A_na_levels[0],
                             I_cl_levels[0], A_cl_levels[0])
false_gain = delta_chi**2 / (2 * eta_sum)
gap_forward, gap_backward = I_na - A_cl, I_cl - A_na

# ---------- quadratic model: interpolation and numerical minimum ----------
atom_charges = np.array([-1.0, 0.0, 1.0])
fit_na = np.poly1d(np.polyfit(atom_charges, [-A_na, 0, I_na], 2))
fit_cl = np.poly1d(np.polyfit(atom_charges, [-A_cl, 0, I_cl], 2))


def fitted_pair(q):
    return fit_na(q) + fit_cl(-q)


numeric = minimize_scalar(fitted_pair)
assert abs(numeric.x - q_star) < 1e-6
assert abs(numeric.fun + false_gain) < 1e-8
common_mu = -(chi_na + eta_na * q_star)
assert abs(-fit_na.deriv()(q_star) - common_mu) < 1e-8
assert abs(-fit_cl.deriv()(-q_star) - common_mu) < 1e-8

# ---------- two-site Fock space, one orbital with two spins per atom ----------
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annihilate = []
for mode in range(4):
    operator = np.eye(1)
    for position in range(4):
        factor = (parity if position < mode else
                  lower if position == mode else np.eye(2))
        operator = np.kron(operator, factor)
    annihilate.append(operator)
number = [a.T @ a for a in annihilate]
identity = np.eye(16)
Q_na = identity - number[0] - number[1]
Q_cl = identity - number[2] - number[3]
H_atoms = (-I_na * (number[0] + number[1]) + eta_na * number[0] @ number[1]
           - I_cl * (number[2] + number[3]) + eta_cl * number[2] @ number[3]
           + (I_na + I_cl) * identity)
hopping = sum(annihilate[s].T @ annihilate[s + 2]
              + annihilate[s + 2].T @ annihilate[s] for s in (0, 1))
sector = np.where(np.isclose(np.diag(sum(number)), 2))[0]
block = np.ix_(sector, sector)


def correlated_charge(t, distance=np.inf):
    hamiltonian = H_atoms - t * hopping + e2 / distance * Q_na @ Q_cl
    vectors = np.linalg.eigh(hamiltonian[block])[1]
    ground = vectors[:, 0]
    return ground @ Q_na[block] @ ground


# ---------- exact energy at fixed mean charge: search over populations ----------
def lowest_energy(mean_charge, charges, energies):
    result = linprog(energies, A_eq=[np.ones(len(charges)), charges],
                     b_eq=[1.0, mean_charge])
    assert result.success
    return result.fun


pair_charges = np.diag(Q_na)[sector]
pair_energies = np.diag(H_atoms)[sector]
for q in np.linspace(-0.9, 0.9, 13):
    exact = lowest_energy(q, pair_charges, pair_energies)
    linear = q * gap_forward if q >= 0 else -q * gap_backward
    missing = eta_sum * abs(q) * (1 - abs(q)) / 2
    assert abs(exact - linear) < 1e-6
    assert abs(exact - fitted_pair(q) - missing) < 1e-6
    if abs(q) > 1e-9:
        assert exact > 0
true_cost = lowest_energy(q_star, pair_charges, pair_energies)
assert abs(true_cost - q_star * gap_forward) < 1e-6

# One-sided slopes dE/dN at the neutral atom.
for ionization, affinity in ((I_na, A_na), (I_cl, A_cl)):
    energies = [-affinity, 0.0, ionization]
    step = 0.1
    slope_left = -lowest_energy(step, atom_charges, energies) / step
    slope_right = lowest_energy(-step, atom_charges, energies) / step
    assert abs(slope_left + ionization) < 1e-5
    assert abs(slope_right + affinity) < 1e-5

# Without convexity (I < A) a mixture of ions lies below the neutral atom.
nonconvex_energy = lowest_energy(0.0, atom_charges, [-2.0, 0.0, 1.0])
assert nonconvex_energy < -0.1

# ---------- missing energy is the charge fluctuation ----------
random = np.random.default_rng(7)
for trial in range(20):
    state = random.normal(size=16)
    state /= np.linalg.norm(state)
    mean_na, mean_cl = state @ Q_na @ state, state @ Q_cl @ state
    var_na = state @ Q_na @ Q_na @ state - mean_na**2
    var_cl = state @ Q_cl @ Q_cl @ state - mean_cl**2
    difference = state @ H_atoms @ state - fit_na(mean_na) - fit_cl(mean_cl)
    assert abs(difference - (eta_na * var_na + eta_cl * var_cl) / 2) < 1e-8

# ---------- nearest integer to the quadratic charge, limited to one electron either way, is the exact transfer ----------
seen = set()
for trial in range(3000):
    chi_d, chi_a = random.uniform(2, 12, 2)
    eta_d, eta_a = random.uniform(0.5, 10, 2)
    I_d, A_d = chi_d + eta_d / 2, chi_d - eta_d / 2
    I_a, A_a = chi_a + eta_a / 2, chi_a - eta_a / 2
    integer_energies = {-1: I_a - A_d, 0: 0.0, 1: I_d - A_a}
    exact_transfer = min(integer_energies, key=integer_energies.get)
    model_charge = quadratic_charge(I_d, A_d, I_a, A_a)
    assert int(np.clip(np.rint(model_charge), -1, 1)) == exact_transfer
    seen.add(exact_transfer)
assert seen == {-1, 0, 1}

# ---------- weak hopping and finite distance ----------
t_test = 0.02
q_hop = correlated_charge(t_test)
q_perturbation = 2 * t_test**2 * (gap_forward**-2 - gap_backward**-2)
assert abs(q_hop / q_perturbation - 1) < 0.01

R_cross = e2 / gap_forward
R_numeric = brentq(lambda R: correlated_charge(0.01, R) - 0.5,
                   0.6 * R_cross, 1.5 * R_cross)
assert abs(R_numeric / R_cross - 1) < 1e-3

t0, decay = 10.0, 1.0
table = []
for R in (5.0, 7.0, 9.0, 12.0, 20.0, 50.0):
    assert eta_sum > 2 * e2 / R
    q_model = delta_chi / (eta_sum - 2 * e2 / R)
    minimum = minimize_scalar(lambda q: fitted_pair(q) - e2 * q**2 / R)
    assert abs(minimum.x - q_model) < 1e-6
    table.append((R, q_model, correlated_charge(t0 * np.exp(-R / decay), R)))
assert table[0][2] > 0.9 and abs(table[-1][2]) < 1e-8
assert table[-1][1] > q_star > 0.1

# ---------- numbers for the text ----------
print("Level: frozen-core UCCSD, def2-TZVPP + diffuse s,p,d")
for name, values in (("I(Na)", I_na_levels), ("A(Na)", A_na_levels),
                     ("I(Cl)", I_cl_levels), ("A(Cl)", A_cl_levels)):
    print(f"{name}: UCCSD {values[1]:.3f} eV, UHF {values[0]:.3f} eV")
print(f"chi(Na) = {chi_na:.3f} eV, eta(Na) = {eta_na:.3f} eV")
print(f"chi(Cl) = {chi_cl:.3f} eV, eta(Cl) = {eta_cl:.3f} eV")
print(f"chi(Cl) - chi(Na) = {delta_chi:.3f} eV")
print(f"eta(Na) + eta(Cl) = {eta_sum:.3f} eV")
print(f"quadratic charge q* = {q_star:.4f} (units of e)")
print(f"quadratic charge from UHF I, A = {q_star_hf:.4f} (units of e)")
print(f"quadratic energy at q* = {-false_gain:.4f} eV")
print(f"quadratic energy at q* = {-false_gain / hartree_ev:.5f} hartree")
print(f"common slope dE/dN at q* = {common_mu:.3f} eV")
print(f"exact energy at mean transfer q* = {true_cost:.4f} eV")
print(f"missing fluctuation energy = {true_cost + false_gain:.4f} eV")
print(f"I(Na) - A(Cl) = {gap_forward:.3f} eV")
print(f"I(Cl) - A(Na) = {gap_backward:.3f} eV")
print(f"slope interval Na: {-I_na:.3f} to {-A_na:.3f} eV")
print(f"slope interval Cl: {-I_cl:.3f} to {-A_cl:.3f} eV")
print(f"nonconvex test I=1, A=2 eV: E(Q=0) = {nonconvex_energy:.3f} eV")
print(f"hopping t = {t_test:.2f} eV: diagonalized q = {q_hop:.4e}")
print(f"hopping t = {t_test:.2f} eV: perturbation q = {q_perturbation:.4e}")
print(f"e squared = {e2:.4f} eV angstrom")
print(f"crossing e2/(I(Na)-A(Cl)) = {R_cross:.3f} angstrom")
print(f"crossing from diagonalization = {R_numeric:.3f} angstrom")
print(f"model hopping: t0 = {t0:.1f} eV, decay a = {decay:.1f} angstrom")
print("R (angstrom) | quadratic q | correlated q")
for R, q_model, q_correlated in table:
    print(f"{R:5.1f} | {q_model:.4f} | {round(q_correlated, 4) + 0.0:.4f}")
print("every check passed")
```

It prints:

```
Level: frozen-core UCCSD, def2-TZVPP + diffuse s,p,d
I(Na): UCCSD 5.080 eV, UHF 4.942 eV
A(Na): UCCSD 0.523 eV, UHF -0.103 eV
I(Cl): UCCSD 12.690 eV, UHF 11.769 eV
A(Cl): UCCSD 3.380 eV, UHF 2.386 eV
chi(Na) = 2.801 eV, eta(Na) = 4.556 eV
chi(Cl) = 8.035 eV, eta(Cl) = 9.310 eV
chi(Cl) - chi(Na) = 5.233 eV
eta(Na) + eta(Cl) = 13.867 eV
quadratic charge q* = 0.3774 (units of e)
quadratic charge from UHF I, A = 0.3229 (units of e)
quadratic energy at q* = -0.9876 eV
quadratic energy at q* = -0.03629 hartree
common slope dE/dN at q* = -4.521 eV
exact energy at mean transfer q* = 0.6415 eV
missing fluctuation energy = 1.6291 eV
I(Na) - A(Cl) = 1.700 eV
I(Cl) - A(Na) = 12.167 eV
slope interval Na: -5.080 to -0.523 eV
slope interval Cl: -12.690 to -3.380 eV
nonconvex test I=1, A=2 eV: E(Q=0) = -0.500 eV
hopping t = 0.02 eV: diagonalized q = 2.7122e-04
hopping t = 0.02 eV: perturbation q = 2.7147e-04
e squared = 14.3996 eV angstrom
crossing e2/(I(Na)-A(Cl)) = 8.471 angstrom
crossing from diagonalization = 8.471 angstrom
model hopping: t0 = 10.0 eV, decay a = 1.0 angstrom
R (angstrom) | quadratic q | correlated q
  5.0 | 0.6456 | 0.9936
  7.0 | 0.5366 | 0.9987
  9.0 | 0.4906 | 0.0003
 12.0 | 0.4564 | 0.0000
 20.0 | 0.4211 | 0.0000
 50.0 | 0.3938 | 0.0000
every check passed
```
